Separate thermal limits on linewidth and line placement

THE RESULT
For a long line with two fluctuating edges in equilibrium at temperature T:
  var(w) = kT / √(2 G K_w)
  var(c) = kT / [2 √(2 G K_p)]
Here w is the local change in linewidth, c is the local shift of the line's centre, and k is Boltzmann's constant. The notes below fix the symbols, derive both formulas twice and list the premises.

SETTING UP

Note 1, on the model.
A PS-b-PMMA line lies along y above its own stripe of a one-to-one chemical pattern. Its left and right edges are displaced by u₁(y) and u₂(y) from their mean positions, both counted positive to the right. Each edge is taken as uniform through the film thickness, so it is a curve and not a surface. Then
  w = u₂ − u₁,  c = (u₁ + u₂)/2.
The energy is
  E = ∫ dy [ (G/2)(u₁′² + u₂′²) + K_w w²/2 + K_p c²/2 ],
where a prime means d/dy. K_w collects every cost of changing the width, and K_p every cost of moving the line off its stripe. G, K_w and K_p are positive constants.

Note 2, on the meaning and units of G.
G belongs to one edge, not to the pair. If an edge has an isotropic interfacial tension γ and height h, its energy is γh ∫ √(1 + u′²) dy. For small slopes this is a constant plus (γh/2) ∫ u′² dy, so G = γh. G is an energy per length. K_w and K_p are energies per length cubed. Hence kT/√(GK) is a length squared, as a variance must be.

Note 3, on what is averaged.
var(w) is the thermal mean of w² at one point y. It is not the variance of a width first averaged along the line. The same holds for var(c).

FIRST DERIVATION: WAVES ON THE TWO EDGES

Note 4, on the energy of one wave.
Let the line have length L and periodic ends, and write u_j(y) = Σ_q a_j(q) exp(iqy), with q = 2πn/L and a_j(−q) = a_j(q)*. With a = (a₁, a₂) as a column,
  E = (L/2) Σ_q a† M(q) a,
  M(q) = G q² I + K_w d dᵀ + K_p p pᵀ,
  d = (−1, 1),  p = (1/2, 1/2).
The vectors d and p pick out width and centre: w = d·u and c = p·u.

Note 5, on the factor of two in equipartition.
The waves q and −q are not independent, so they are counted as a pair. Put a = x + iz with x and z real. The pair's energy is L(xᵀMx + zᵀMz). The Boltzmann weight is Gaussian, which gives ⟨x xᵀ⟩ = ⟨z zᵀ⟩ = (kT/2L) M⁻¹ and ⟨x zᵀ⟩ = 0. Therefore
  ⟨a a†⟩ = (kT/L) M⁻¹.
The single wave q = 0 has real a and energy (L/2)aᵀMa, which gives the same formula. The average ⟨a aᵀ⟩ of a q ≠ 0 wave vanishes, since the x and z parts cancel. No cross terms between q and −q survive at a point.

Note 6, on inverting M.
The vectors satisfy d·d = 2, p·p = 1/2 and d·p = 0. So
  M d = (G q² + 2K_w) d,
  M p = (G q² + K_p/2) p.
It follows that
  dᵀ M⁻¹ d = 2/(G q² + 2K_w),
  pᵀ M⁻¹ p = 1/(2G q² + K_p),
  dᵀ M⁻¹ p = 0.
The last line says that width and centre fluctuate independently.

Note 7, on the sum over waves.
As L → ∞ the spacing 2π/L shrinks and (1/L) Σ_q becomes ∫ dq/(2π) over all real q. For a > 0, the substitution q = t√(a/G) gives
  ∫ dq/(2π) · 1/(G q² + a) = 1/[2√(G a)].
For the width, a = 2K_w and the numerator is 2:
  var(w) = 2kT / [2√(2 G K_w)] = kT/√(2 G K_w).
For the centre, 1/(2Gq² + K_p) = (1/2)/(Gq² + K_p/2), so a = K_p/2:
  var(c) = (kT/2) / [2√(G K_p/2)] = kT/[2√(2 G K_p)].

SECOND DERIVATION: HOLDING THE LINE AT ONE POINT

Note 8, on separating the energy first.
Insert u₁ = c − w/2 and u₂ = c + w/2. The slopes obey u₁′² + u₂′² = 2c′² + w′²/2, and E splits into
  E_w = ∫ dy [ (G/4) w′² + K_w w²/2 ],
  E_c = ∫ dy [ G c′² + K_p c²/2 ].
The change of variables has a constant Jacobian, so the Boltzmann weight factorises. The width has gradient coefficient G/4 and the centre has G. This difference produces the unequal prefactors of the result.

Note 9, on the cheapest shape with a given width at one point.
Hold w(0) = W, with w = 0 at the two ends of the line, and let the ends recede to infinity. Away from y = 0 the minimum of E_w satisfies (G/2) w″ = K_w w. Hence
  w = W exp(−|y|/ξ_w),  ξ_w = √(G/(2K_w)).
Since ∫ exp(−2|y|/ξ_w) dy = ξ_w, the minimum energy is
  E_min = W² ξ_w [ G/(4ξ_w²) + K_w/2 ] = W² ξ_w K_w = W² √(G K_w/2).

Note 10, on why a minimum energy gives a thermal distribution.
Let w_m be the shape of Note 9 and write any other shape with the same W as w = w_m + η, where η(0) = 0 and η vanishes at the ends. The cross term in E_w is
  ∫ dy [ (G/2) w_m′ η′ + K_w w_m η ].
Integrate by parts on each side of y = 0. The boundary terms vanish with η, and the rest vanishes by the equation for w_m. So E_w = E_min(W) + E_w[η]. The sum over all η gives a factor that does not depend on W. The distribution of W is therefore proportional to exp[−W² √(G K_w/2)/kT]. A Gaussian exp(−bW²) has variance 1/(2b), and
  var(w) = kT/[2√(G K_w/2)] = kT/√(2 G K_w).

Note 11, on the centre.
Hold c(0) = C. Now 2G c″ = K_p c, so c = C exp(−|y|/ξ_c) with ξ_c = √(2G/K_p). The minimum energy is
  C² ξ_c [ G/ξ_c² + K_p/2 ] = C² ξ_c K_p = C² √(2 G K_p).
The argument of Note 10 applies with these coefficients, and
  var(c) = kT/[2√(2 G K_p)].

USING THE RESULT

Note 12, on the ratio.
Division gives var(w)/var(c) = 2√(K_p/K_w). With K_p = K_w the width variance is twice the centre variance. The two are equal at K_p = K_w/4. At fixed G and T, making K_p four times larger halves var(c) and leaves var(w) unchanged.

Note 13, on a single edge.
Because w and c are independent,
  var(u₁) = var(u₂) = var(c) + var(w)/4,
  cov(u₁, u₂) = var(c) − var(w)/4.
The edges move together on average (positive covariance) when K_p < 4K_w, and oppositely when K_p > 4K_w. The roughness of one edge thus does not determine the two variances; the covariance is needed as well.

Note 14, on the word "limit".
Let a frozen irregularity of the pattern add terms linear in w and c to the energy. Completing the square shifts the mean shape but leaves the energy of deviations from it unchanged. Over many such patterns, the total variance is the thermal variance plus the variance of the shifted mean. Within this model the thermal values are therefore lower bounds at given T, G, K_w and K_p.

Note 15, on numbers.
Take a model line at 500 K with assumed values G = 100 meV/nm, K_w = 2 meV/nm³ and K_p = 1 meV/nm³. Then kT = 43.1 meV, and the model gives:
  width: var(w) = 2.15 nm², standard deviation 1.47 nm, ξ_w = 5 nm
  centre: var(c) = 1.52 nm², standard deviation 1.23 nm, ξ_c = 14.1 nm
  one edge: standard deviation 1.44 nm
  correlation coefficient of the two edges: 0.478
These values belong to the assumed parameters, not to a measured film.

WHAT EACH ROUTE ASSUMES

Note 16, on the shared premises.
Both routes take classical thermal equilibrium, the quadratic energy of Note 1 with equal G on both edges, and a line whose length tends to infinity. Both treat the edge as continuous down to arbitrarily short lengths. Both let w take any real value, so the bound that the edges may not cross is left out.

Note 17, on the first route.
The wave derivation assumes periodic ends and coefficients that do not vary along y; otherwise different q would couple. It does not need width and centre to be separated beforehand, since the inverse of M handles both edges at once. The continuous edge enters as the integral over all q.

Note 18, on the second route.
The held-point derivation assumes ends fixed at zero displacement and receding to infinity. It separates w from c at the start, which relies on the equal G of the two edges and on the absence of a term in wc. Constant coefficients enter through the exponential shape. The splitting in Note 10 needs a quadratic energy and a shape that minimises it, but no expansion in waves.